**Central-field symmetry of the Dirac equation and the values of κ**

For \(K=\beta(\boldsymbol\Sigma\cdot\mathbf L+1)\) with eigenvalue \(-\kappa\), the program tests that \(\kappa=-(l+1)\) for \(j=l+1/2\) and \(\kappa=l\) for \(j=l-1/2\), where \(l\) is the orbital number of the large component. It asserts the underlying operator identities symbolically on arbitrary two-component functions, and it obtains \(\kappa\) for \(l=0\) to \(3\) by diagonalizing \(J^2\) in a product basis. For \(\kappa=\pm1,\pm2,\pm3\) it generates the angular form of the small component by applying \(\boldsymbol\sigma\cdot\mathbf p\) with Cartesian finite differences. Quadrature over a sphere then gives \(L^2=\kappa(\kappa+1)\) for the large and \(\kappa(\kappa-1)\) for the small component, in units of \(\hbar^2\). The program also asserts the radial relation between free spherical waves of orders \(l\) and \(\bar l=2j-l\). For the 2p state with \(j=3/2\) of a one-electron ion with \(Z=80\) and a point nucleus, it asserts that the four-component function satisfies the Dirac equation at points on two spheres. The output gives a small-component weight of 0.021775 and a mean \(L^2\) of 2.087099 \(\hbar^2\), so this state has no single orbital quantum number.

## Program and output

```python
"""
Result under test: in a central field the Dirac states have K psi = -kappa psi,
K = beta (Sigma.L + 1), hbar = 1.  With l the orbital number of the large
component, kappa = -(l+1) for j = l+1/2 and kappa = l for j = l-1/2.
L^2 equals kappa(kappa+1) on the large component and kappa(kappa-1) on the
small one, whose orbital number is lbar = 2j - l.
Symbols: chi(kappa, m) spin-angular function; P, Q radial functions in
psi = (P chi(kappa,m), i Q chi(-kappa,m))/r; c speed of light in atomic units.
"""
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.constants import fine_structure
from scipy.special import lpmv, spherical_jn

# ---------- operator identities on arbitrary two-component functions ----------
X = sp.symbols('x y z', real=True)
F = sp.Matrix([sp.Function('u')(*X), sp.Function('v')(*X)])
S = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
     sp.Matrix([[1, 0], [0, -1]])]


def mom(i, f):
    return -sp.I * f.diff(X[i])


def orb(i, f):
    a, b = (i + 1) % 3, (i + 2) % 3
    return X[a] * mom(b, f) - X[b] * mom(a, f)


def total(parts):
    return sum(parts, sp.zeros(2, 1))


def s_p(f):
    return total([S[i] * mom(i, f) for i in range(3)])


def s_l(f):
    return total([S[i] * orb(i, f) for i in range(3)])


def s_r(f):
    return total([S[i] * f * X[i] for i in range(3)])


def ang(i, f):
    return orb(i, f) + S[i] * f / 2


def is_zero(f):
    return f.applyfunc(lambda e: sp.expand(sp.expand(e).doit())) == sp.zeros(2, 1)


assert is_zero(s_l(s_p(F)) + s_p(F) + s_p(s_l(F) + F))
assert is_zero(s_l(s_r(F)) + s_r(F) + s_r(s_l(F) + F))
r_dot_p = total([X[i] * mom(i, F) for i in range(3)])
assert is_zero(s_r(s_p(F)) - r_dot_p - sp.I * s_l(F))
for i in range(3):
    assert is_zero(ang(i, s_p(F)) - s_p(ang(i, F)))
    assert not is_zero(orb(i, s_p(F)) - s_p(orb(i, F)))
central = sp.exp(-(X[0]**2 + X[1]**2 + X[2]**2))
assert is_zero(s_l(central * F) - central * s_l(F))

# ---------- kappa from diagonalization in the product basis |l ml>|ms> ----------
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
print("Diagonalization of J^2 for given l (dimensionless, hbar = 1)")
print("  l    j   sigma.L  kappa  states")
for l in range(4):
    ml = np.arange(l, -l - 1, -1)
    raising = np.diag(np.sqrt(l * (l + 1) - ml[1:] * (ml[1:] + 1.0)), 1)
    lowering = raising.T
    L_mats = [(raising + lowering) / 2, (raising - lowering) / 2j, np.diag(ml)]
    one_l = np.eye(2 * l + 1)
    SL = sum(np.kron(L_mats[i], PAULI[i]) for i in range(3))
    L2 = sum(np.kron(L_mats[i] @ L_mats[i], np.eye(2)) for i in range(3))
    J = [np.kron(L_mats[i], np.eye(2)) + np.kron(one_l, PAULI[i]) / 2
         for i in range(3)]
    assert np.allclose(SL @ SL + SL, L2, atol=1e-11)
    values, vectors = np.linalg.eigh(sum(a @ a for a in J))
    found = {}
    for value, vec in zip(values, vectors.T):
        j = round(2 * (sqrt(value + 0.25) - 0.5)) / 2
        assert abs(value - j * (j + 1)) < 1e-10
        s = np.vdot(vec, SL @ vec).real
        assert np.allclose(SL @ vec, s * vec, atol=1e-10)
        kappa = -(s + 1)
        assert abs(kappa - (-(l + 1) if j > l else l)) < 1e-10
        key = (j, int(round(s)), int(round(kappa)))
        found[key] = found.get(key, 0) + 1
    for (j, s, kappa), count in sorted(found.items()):
        assert count == 2 * j + 1
        print(f"  {l}  {j:3.1f}  {s:6d}  {kappa:5d}  {count:5d}")


# ---------- spin-angular functions and Cartesian finite differences ----------
def harmonic(l, m, p):
    if abs(m) > l:
        return np.zeros(p.shape[1], complex)
    if m < 0:
        return (-1)**m * harmonic(l, -m, p).conj()
    r = np.linalg.norm(p, axis=0)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    return norm * lpmv(m, l, p[2] / r) * np.exp(1j * m * np.arctan2(p[1], p[0]))


def orbital_number(kappa):
    return kappa if kappa > 0 else -kappa - 1


def chi(kappa, m, p):
    l = orbital_number(kappa)
    plus = sqrt((l + m + 0.5) / (2 * l + 1))
    minus = sqrt((l - m + 0.5) / (2 * l + 1))
    up, down = (plus, minus) if kappa < 0 else (-minus, plus)
    return np.array([up * harmonic(l, round(m - 0.5), p),
                     down * harmonic(l, round(m + 0.5), p)])


def gradient(f, p):
    h = 1e-3 * np.linalg.norm(p, axis=0).min()
    out = []
    for i in range(3):
        d = np.zeros((3, 1))
        d[i] = h
        out.append((8 * (f(p + d) - f(p - d))
                    - f(p + 2 * d) + f(p - 2 * d)) / (12 * h))
    return np.array(out)


def orbital_momentum(f, p):
    g = gradient(f, p)
    return -1j * np.array([p[1] * g[2] - p[2] * g[1], p[2] * g[0] - p[0] * g[2],
                           p[0] * g[1] - p[1] * g[0]])


def sigma_p(f, p):
    return -1j * np.einsum('iab,ibn->an', PAULI, gradient(f, p))


def sigma_L(f, p):
    return np.einsum('iab,ibn->an', PAULI, orbital_momentum(f, p))


nodes, node_weights = np.polynomial.legendre.leggauss(12)
phis = 2 * pi * (np.arange(24) + 0.5) / 24
cos_t, phi = [a.ravel() for a in np.meshgrid(nodes, phis, indexing='ij')]
sin_t = np.sqrt(1 - cos_t**2)
sphere = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])
weights = np.repeat(node_weights, 24) * 2 * pi / 24


def mean_L2(f, p):
    top = np.sum(weights * np.abs(orbital_momentum(f, p))**2)
    return top / np.sum(weights * np.abs(f(p))**2)


# The small-component angular form is generated by sigma.p, not assumed.
print("L^2 measured on a sphere (units of hbar^2)")
print(" kappa   j   l  lbar  L^2 large  L^2 small")
radius = 1.3
points = radius * sphere
for kappa in (-3, -2, -1, 1, 2, 3):
    j = abs(kappa) - 0.5
    for m in np.arange(-j, j + 1):
        def large(p):
            return np.exp(-np.linalg.norm(p, axis=0)) * chi(kappa, m, p)

        def small(p):
            return sigma_p(large, p)

        sr_chi = np.einsum('iab,in,bn->an', PAULI, sphere, chi(kappa, m, sphere))
        assert np.allclose(sr_chi, -chi(-kappa, m, sphere), atol=1e-11)
        # Here P = r exp(-r), so (P' + kappa P/r)/r = (1 - r + kappa) exp(-r)/r.
        radial = (1 - radius + kappa) * np.exp(-radius) / radius
        assert np.allclose(small(points), 1j * radial * chi(-kappa, m, points),
                           atol=1e-8)
        assert np.allclose(sigma_L(large, points) + large(points),
                           -kappa * large(points), atol=1e-8)
        assert np.allclose(sigma_L(small, points) + small(points),
                           kappa * small(points), atol=1e-6)
        L2_large, L2_small = mean_L2(large, points), mean_L2(small, points)
        assert abs(L2_large - kappa * (kappa + 1)) < 1e-6
        assert abs(L2_small - kappa * (kappa - 1)) < 1e-6
    l = round(sqrt(L2_large + 0.25) - 0.5)
    lbar = round(sqrt(L2_small + 0.25) - 0.5)
    assert lbar == 2 * j - l
    print(f"  {kappa:3d}  {j:3.1f}  {l}   {lbar}   {abs(L2_large):8.4f}"
          f"   {abs(L2_small):8.4f}")
    # Free waves: the first-order radial operator turns order l into order lbar.
    r, k = np.linspace(0.4, 9.0, 40), 1.7
    P = r * spherical_jn(l, k * r)
    dP = spherical_jn(l, k * r) + k * r * spherical_jn(l, k * r, derivative=True)
    assert np.allclose(dP + kappa * P / r,
                       np.sign(kappa) * k * r * spherical_jn(lbar, k * r), atol=1e-10)

# ---------- worked example: 2p3/2 of a one-electron ion, point nucleus ----------
Z, kappa, m = 80, -2, 0.5
c = 1 / fine_structure
gamma = sqrt(kappa**2 - (Z / c)**2)
ratio = -(Z / c) / (gamma + 2)
energy = c**2 * (gamma / 2 - 1)


def upper(p):
    r = np.linalg.norm(p, axis=0)
    return (Z * r)**gamma * np.exp(-Z * r / 2) / (Z * r) * chi(kappa, m, p)


def lower(p):
    r = np.linalg.norm(p, axis=0)
    return (1j * ratio * (Z * r)**gamma * np.exp(-Z * r / 2) / (Z * r)
            * chi(-kappa, m, p))


def psi(p):
    return np.concatenate([upper(p), lower(p)])


for r0 in (0.02, 0.05):
    p = r0 * sphere
    V = -Z / r0
    res_up = c * sigma_p(lower, p) + (V - energy) * upper(p)
    res_low = c * sigma_p(upper, p) + (V - 2 * c**2 - energy) * lower(p)
    scale = c**2 * np.abs(psi(p)).max()
    assert max(np.abs(res_up).max(), np.abs(res_low).max()) < 1e-8 * scale
    # P and Q have the same radial shape, so one sphere gives the full weights.
    w_small = (np.sum(weights * np.abs(lower(p))**2)
               / np.sum(weights * np.abs(psi(p))**2))
    assert abs(w_small - (1 - gamma / 2) / 2) < 1e-10
    L2_up, L2_low, L2_all = mean_L2(upper, p), mean_L2(lower, p), mean_L2(psi, p)
    assert abs(L2_all - (2 * (1 - w_small) + 6 * w_small)) < 1e-7
    assert abs(L2_all - 2) > 0.01

effective_l = sqrt(L2_all + 0.25) - 0.5
print("One-electron ion, 2p3/2, point nucleus")
print(f"Z = {Z}, kappa = {kappa}, m = {m}")
print(f"speed of light c = {c:.6f} a.u.")
print(f"Z/c = {Z / c:.6f} (dimensionless)")
print(f"gamma = {gamma:.6f} (dimensionless)")
print(f"Q/P = {ratio:.6f} (dimensionless)")
print(f"energy without rest energy = {energy:.4f} hartree")
print(f"weight of large component = {1 - w_small:.6f}")
print(f"weight of small component = {w_small:.6f}")
print(f"L^2 on large component = {L2_up:.6f} hbar^2")
print(f"L^2 on small component = {L2_low:.6f} hbar^2")
print(f"mean L^2 of the whole state = {L2_all:.6f} hbar^2")
print(f"l that would solve l(l+1) = mean L^2: {effective_l:.6f}")
print("done: every assertion held")
```

Running it gives:

```
Diagonalization of J^2 for given l (dimensionless, hbar = 1)
  l    j   sigma.L  kappa  states
  0  0.5       0     -1      2
  1  0.5      -2      1      2
  1  1.5       1     -2      4
  2  1.5      -3      2      4
  2  2.5       2     -3      6
  3  2.5      -4      3      6
  3  3.5       3     -4      8
L^2 measured on a sphere (units of hbar^2)
 kappa   j   l  lbar  L^2 large  L^2 small
   -3  2.5  2   3     6.0000    12.0000
   -2  1.5  1   2     2.0000     6.0000
   -1  0.5  0   1     0.0000     2.0000
    1  0.5  1   0     2.0000     0.0000
    2  1.5  2   1     6.0000     2.0000
    3  2.5  3   2    12.0000     6.0000
One-electron ion, 2p3/2, point nucleus
Z = 80, kappa = -2, m = 0.5
speed of light c = 137.035999 a.u.
Z/c = 0.583788 (dimensionless)
gamma = 1.912901 (dimensionless)
Q/P = -0.149196 (dimensionless)
energy without rest energy = -817.8075 hartree
weight of large component = 0.978225
weight of small component = 0.021775
L^2 on large component = 2.000000 hbar^2
L^2 on small component = 6.000000 hbar^2
mean L^2 of the whole state = 2.087099 hbar^2
l that would solve l(l+1) = mean L^2: 1.028757
done: every assertion held
```
